\section*{Optimum doping of a dark-noise-limited quantum-well infrared detector}

A design calculation for a quantum-well infrared photodetector has to fix the donor dose in each well before it can predict a detectivity. More electrons absorb more light, but they also raise the chemical potential and with it the dark current. If the electrons are treated as a degenerate gas, the best dose puts the zero-temperature Fermi energy at $2kT$. With the Fermi function kept at finite temperature, the answer is $1.594\,kT$. For the example below, the larger dose costs less than two per cent of the detectivity but raises the dark current by 63 per cent, which matters to a readout circuit that must store the charge.

Consider an n-type detector with $N$ identical wells of period $L_p$, total length $L=NL_p$ and area $A$. Each well holds $n$ electrons per unit area in one parabolic subband of mass $m$, with spin degeneracy two. Energies are measured from the bottom of this subband, and $\Delta$ is the energy from there to the top of the barrier. The upper state of the optical transition lies at the barrier top, so the photon energy is $h\nu=\Delta$. In comparing doses, $\Delta$, the temperature $T$ and the bias are held fixed. Since interactions make the subband energy depend on $n$, fixed $\Delta$ means that the well or barrier is retuned for each dose; the consequence of not doing so is estimated later.

The first step is to relate density and chemical potential $\mu$. The number of in-plane states per unit area in $dk$ is $2(2\pi k\,dk)/(2\pi)^2=k\,dk/\pi$. With $E=\hbar^2k^2/2m$, we have $k\,dk=m\,dE/\hbar^2$, so the density of states is the constant $m/(\pi\hbar^2)$ and
\begin{equation}
n=\frac{m}{\pi\hbar^2}\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}} .
\end{equation}
Here $k$ beside $T$ denotes Boltzmann's constant. Put $u=e^{(\mu-E)/kT}$. Then the Fermi function is $u/(1+u)$ and $dE=-kT\,du/u$. The limits $E=0$ and $E=\infty$ become $u=e^{\mu/kT}$ and $u=0$, and reversing them removes the minus sign:
\begin{equation}
n=N_0\int_0^{e^{\mu/kT}}\frac{du}{1+u}
=N_0\ln\!\left(1+e^{\mu/kT}\right),\qquad
N_0=\frac{mkT}{\pi\hbar^2}.
\end{equation}
At zero temperature the states are filled up to $E_{F0}$, so $n=mE_{F0}/(\pi\hbar^2)$. The dimensionless density is therefore also the zero-temperature Fermi energy in units of $kT$:
\begin{equation}
x\equiv\frac{n}{N_0}=\frac{E_{F0}}{kT},\qquad
e^{\mu/kT}=e^x-1 .
\label{eq:mu}
\end{equation}
The degenerate approximation sets $\mu=E_{F0}$, which amounts to dropping the $-1$. This requires $e^x\gg1$.

Electrons above the barrier are taken to form a three-dimensional gas of the same mass, in equilibrium with the wells. Let $\varepsilon=E-\Delta$. Since $\Delta-\mu\gg kT$, the Fermi function there is nearly $e^{(\mu-\Delta-\varepsilon)/kT}$, and
\begin{align}
n_{3D}&=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}
e^{(\mu-\Delta)/kT}\int_0^\infty\sqrt{\varepsilon}\,e^{-\varepsilon/kT}d\varepsilon \nonumber\\
&=\frac{1}{2\pi^2}\left(\frac{2mkT}{\hbar^2}\right)^{3/2}
\frac{\sqrt\pi}{2}\,e^{(\mu-\Delta)/kT} \nonumber\\
&=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}e^{-\Delta/kT}(e^x-1)
\equiv n_\Delta(e^x-1).
\end{align}
The second line uses $\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon/kT}d\varepsilon=(\sqrt\pi/2)(kT)^{3/2}$. The third uses $(2mkT/\hbar^2)^{3/2}=8\pi^{3/2}(mkT/2\pi\hbar^2)^{3/2}$, so that the numerical factor is $8\pi^{3/2}\sqrt\pi/(4\pi^2)=2$. With drift velocity $v$, the dark current density is $J=evn_{3D}$.

The noise follows from the charge that each excited electron drives through the external circuit. An electron that drifts for a time $t$ contributes $evt/L$. If it leaves at one contact while still free, the other contact is assumed to replace it. For capture at a constant rate $1/\tau$, the times are exponentially distributed, with $\langle t\rangle=\tau$ and $\langle t^2\rangle=2\tau^2$. The mean charge is thus $eg$, where $g=v\tau/L$ is the photoconductive gain, and the mean square charge is $2e^2g^2$. Let independent excitations occur at rate $r$, so $I=reg$. In a long window $t_w$, the variance of the total charge $Q$ of a Poisson sequence is the mean number of events times the mean square charge, $rt_w\,2e^2g^2$. Averaging the current over the window passes a noise bandwidth $1/(2t_w)$, so a one-sided spectral density $S$ gives $\mathrm{Var}(Q)/t_w^2=S/(2t_w)$. Hence
\begin{equation}
S=\frac{2\,\mathrm{Var}(Q)}{t_w}=4re^2g^2=4egI=4egJA .
\end{equation}
If capture occurs only at the wells, with probability $p$ at each, the factor 4 becomes $4(1-p/2)$; in the example below $p\simeq0.1$, and the noise power would be 5 per cent lower. Background and Johnson noise are left out for the moment.

For the signal, both subbands are taken to have the same in-plane mass. Vertical transitions then have one common energy, and each occupied state contributes equally, the upper subband being empty. The sum of the occupations is $n$, whatever the temperature. In weak absorption the absorbed fraction is $\eta=N\sigma n$, with $\sigma$ an effective cross-section per electron that includes the coupling of the light. Every photoexcited electron is assumed to escape; a fixed escape probability would only multiply the signal. An incident photon flux $\Phi$, in photons per unit time, gives a photocurrent $eg\eta\Phi$ and carries power $h\nu\Phi$, so the responsivity is $R=e\eta g/(h\nu)$. The detectivity is responsivity times $\sqrt A$, divided by the noise current per root bandwidth:
\begin{align}
D^*&=\frac{R\sqrt A}{\sqrt S}
=\frac{e\eta g}{h\nu}\,\frac{1}{\sqrt{4eg\,evn_{3D}}}
=\frac{\eta}{2h\nu}\sqrt{\frac{g}{vn_{3D}}} \nonumber\\
&=\frac{\eta}{2h\nu}\sqrt{\frac{\tau}{Ln_{3D}}}
=\frac{N\sigma N_0}{2\Delta}\sqrt{\frac{\tau}{Ln_\Delta}}\;F(x),
\qquad F(x)=\frac{x}{\sqrt{e^x-1}} .
\label{eq:dstar}
\end{align}
The velocity has cancelled because $g/v=\tau/L$. If $\sigma$ and $\tau$ do not depend on dose, all dependence on $n$ is in $F$.

At low density $e^x-1\simeq x$ and $F\simeq\sqrt x$: signal and dark current both grow in proportion to the number of electrons, and the noise grows as its square root. At high density $F\simeq xe^{-x/2}$, and the exponential rise of the dark current wins. The maximum lies between these limits. Differentiating the logarithm gives
\begin{align}
\frac{d\ln F}{dx}&=\frac1x-\frac{e^x}{2(e^x-1)}
=\frac1x-\frac{1}{2(1-e^{-x})} \nonumber\\
&=\frac{2(1-e^{-x})-x}{2x(1-e^{-x})}.
\label{eq:slope}
\end{align}
The denominator is positive for $x>0$. The numerator $G(x)=2(1-e^{-x})-x$ has $G(0)=0$, $G'(0)=1$ and $G''(x)=-2e^{-x}<0$. It starts upwards, is concave, and has the negative value $-2e^{-2}$ at $x=2$. It therefore has one positive root, below 2, where $F$ turns from rising to falling. At the root $x-2=-2e^{-x}$. Multiplying by $e^{x-2}$ gives
\begin{equation}
(x-2)e^{x-2}=-2e^{-2}.
\end{equation}
The Lambert function $W$ is defined by $We^W=y$. For $y=-2e^{-2}$ it has two real values. One is $W=-2$, which returns the excluded point $x=0$. The principal branch $W_0$ gives the maximum:
\begin{equation}
x^*=2+W_0(-2e^{-2})=1.5936,\qquad E_{F0}=1.594\,kT .
\label{eq:best}
\end{equation}

The root condition also simplifies the values at the peak. From $e^{-x^*}=1-x^*/2$ follows $e^{x^*}=2/(2-x^*)$, and therefore
\begin{equation}
e^{x^*}-1=\frac{x^*}{2-x^*},\qquad
F(x^*)=\sqrt{x^*(2-x^*)}=0.805 .
\end{equation}
By Eq.~(\ref{eq:mu}), the actual chemical potential is $\mu=kT\ln[x^*/(2-x^*)]=1.366\,kT$. It must not be confused with $E_{F0}$: the dose is set by $E_{F0}$, the dark current by $\mu$.

The degenerate formula replaces $F$ by $xe^{-x/2}$, whose logarithmic slope $1/x-1/2$ vanishes at $x=2$. Its error has two sides. At a given dose it overstates the dark current, since $e^x>e^x-1$. But the position of the maximum depends on the relative growth of that current, which it understates:
\begin{equation}
\frac{d\ln n_{3D}}{dx}=\frac{e^x}{e^x-1}=\frac{1}{1-e^{-x}}>1 ,
\end{equation}
against 1 in the degenerate formula. The quantity $1-e^{-x}$ is the occupation of the state at the subband bottom, as follows from putting $e^{\mu/kT}=e^x-1$ in the Fermi function at $E=0$. Because that state is not full, the chemical potential rises faster with dose than $E_{F0}$ does. At the optimum the relative growth is $2/x^*=1.255$, and the best dose is correspondingly smaller than $2N_0$ by the same factor.

The flatness of the peak follows from a second derivative. Differentiating the first line of Eq.~(\ref{eq:slope}), then using $1-e^{-x^*}=x^*/2$ and $e^{-x^*}=(2-x^*)/2$, gives
\begin{align}
(\ln F)''&=-\frac1{x^2}+\frac{e^{-x}}{2(1-e^{-x})^2},\nonumber\\
(\ln F)''\big|_{x^*}&=-\frac1{x^{*2}}+\frac{2-x^*}{x^{*2}}
=\frac{1-x^*}{x^{*2}}=-0.234 .
\end{align}
A misfit $\delta x$ thus costs a fraction of about $0.117\,\delta x^2$ of the peak detectivity. For $\delta x=0.406$, the step to the degenerate answer, this is 1.9 per cent.

For numbers, take round parameters in the regime of long-wave GaAs/AlGaAs detectors: $m=0.067$ electron masses, $T=77$ K, $\Delta=140$ meV (a wavelength of 8.86 $\mu$m), 40 wells with a period of 50 nm, a field of 10 kV/cm, $v=10^7$ cm/s, $\tau=5$ ps and $\sigma=10^{-14}$ cm$^2$. Then $kT=6.635$ meV, $N_0=1.857\times10^{11}$ cm$^{-2}$ and $g=0.25$. The best dose and the Fermi energy that labels it are
\begin{equation}
n=1.5936\,N_0=2.96\times10^{11}\ \mathrm{cm^{-2}},\qquad
E_{F0}=10.57\ \mathrm{meV}.
\end{equation}
The barrier density is $1.524\times10^8$ cm$^{-3}$, and multiplication by $ev$ gives $J=2.44\times10^{-4}$ A/cm$^2$. The absorbed fraction is $40\times10^{-14}\times2.96\times10^{11}=0.118$. Since $h\nu/e=0.140$ V, the responsivity is $0.1184\times0.25/0.140=0.211$ A/W. The noise current per root area and root bandwidth is $\sqrt{4egJ}=6.25\times10^{-12}$ A\,cm$^{-1}$\,Hz$^{-1/2}$, so
\begin{equation}
D^*=\frac{0.2114}{6.25\times10^{-12}}
\simeq3.38\times10^{10}\ \mathrm{cm\,Hz^{1/2}/W}.
\end{equation}
For these parameters, a numerical maximisation that finds $\mu$ and the barrier density from Fermi integrals, without the Boltzmann tail, also places the peak at $x=1.5936$.

At $x=2$ the dose is $3.71\times10^{11}$ cm$^{-2}$. The dark current rises by the factor $(e^2-1)/(e^{x^*}-1)=1.63$, to $3.98\times10^{-4}$ A/cm$^2$, whereas $D^*$ falls to 98.3 per cent of its maximum. The loss of 1.7 per cent is close to the quadratic estimate. The optimum dose is proportional to temperature, but it need not be matched closely. With the 77 K dose and the other parameters held fixed, $x$ becomes $1.594\times77/60=2.05$ at 60 K and 1.36 at 90 K; with dark noise alone, $D^*$ is then 98.0 and 99.3 per cent of the best value at each temperature. At 60 K this applies only to a well-shielded detector: the 300 K scene considered below would give a background current about 60 times the over-barrier dark current, and still 7 to 9 times the dark current when the field effects estimated below are included, so the best dose would be much larger.

A different figure of merit gives a different decision. The ratio of photocurrent to dark current, which governs when background radiation takes over, varies at fixed illumination as $B(x)=x/(e^x-1)$. Its derivative is
\begin{equation}
B'(x)=\frac{e^x-1-xe^x}{(e^x-1)^2}<0\qquad(x>0),
\end{equation}
because the numerator vanishes at $x=0$ and has derivative $-xe^x$. The ratio falls steadily with dose and tends to a constant as $x\to0$, where each added electron brings signal and dark current in the same proportion. The degenerate form $xe^{-x}$ has a maximum at $x=1$, which is produced by the approximation. Within this model a lower dose favours background-limited operation, at the price of a weaker signal; a dark current that does not scale with the dose would end that advantage.

Background noise changes the optimum in a predictable direction. It obeys the same $4egI$ law, but its current grows as $x$, more slowly than $e^x-1$. With $b$ fixed by the illumination,
\begin{equation}
D^*\propto\frac{x}{\sqrt{e^x-1+bx}},\qquad
2(e^x-1+bx)=x(e^x+b)
\end{equation}
at the maximum. A 300 K scene seen through $f/2$ optics in a band 1.2 $\mu$m wide gives a background current 0.187 times the dark current at $x^*$. Thus $b=0.187(e^{x^*}-1)/x^*=0.46$, and the optimum moves up to $x=1.81$. Saturation of the absorption acts the other way. If $\eta=1-e^{-ax}$ with $a=N\sigma N_0=0.074$, setting the logarithmic derivative to zero gives
\begin{equation}
\frac{a}{e^{ax}-1}=\frac{1}{2(1-e^{-x})},
\end{equation}
and the optimum is $x=1.45$. Taken alone, the background and saturation shifts are about a half and a third of the difference between 1.59 and 2. Together they largely cancel, and the optimum is 1.65. These values use the over-barrier dark current alone. With the field effects described next, the dark current is larger, the background is only 4 to 6 per cent of it, and the joint optimum is about 1.5.

The field alters the current more than the optimum. It lowers the barrier by about 3 meV over half of a 6 nm well, which multiplies the dark current by 1.57. (With equal masses, a well of about 5.1 nm would put the upper state exactly at the barrier top; the factor would then be 1.47.) A semiclassical estimate of thermally assisted tunnelling through the tilted barrier, assuming that scattering makes the whole electron energy available for tunnelling, multiplies the over-barrier emission by 3.27 when both are counted with the two-dimensional density of states of the well. That count gives only 0.66 of the three-dimensional barrier density used above, so relative to the current of the example the factor is 2.15. These factors are rough. They use the well mass inside the barrier, and a barrier mass of 0.087 would turn 3.27 into 2.9. They also ignore reflection at the abrupt well edge; the exact transmission through the tilted step, with equal masses, gives about 1.9. Most of this current comes from energies where the occupation is still proportional to $e^{\mu/kT}$, so the optimum remains 1.594. If the lowering factor 1.57 is simply multiplied by 2.15 or by 3.27, $D^*$ drops by a factor of 1.8 or 2.3, to between $1.5\times10^{10}$ and $1.8\times10^{10}$ cm\,Hz$^{1/2}$/W. The electron mass in the AlGaAs barrier is larger than in the well, about 0.087 electron masses here; this would raise the over-barrier density by a factor of about 1.5 and lower $D^*$ by a factor of about 1.2, without moving the optimum. Johnson noise power, with the resistance taken as bias over current, is $kT/(egV)=1.3$ per cent of the dark-noise power at $V=2$ V. A density of states increasing as $1+2\alpha E$, with $\alpha=0.7$ per eV, moves the best $n/N_0$ to 1.63 if $E$ is counted from the subband bottom. Counted from the band edge of the well, about 77 meV lower, the same law also raises the mass at the subband bottom by 11 per cent, and the best dose becomes $1.80\,N_0$ with $N_0$ still evaluated for $m=0.067$; the mass in the design rule should therefore be the in-plane mass of the subband. An electron gains 50 meV per period from the field, below the 140 meV needed to ionise a well; but its mean path $gL$ is ten periods, so the neglect of impact ionisation relies on energy loss along the way.

The condition of fixed $\Delta$ is the most delicate. If the well and barrier are left unchanged, exchange lowers the subband bottom by an amount $\Sigma(n)$ and so raises the ionisation energy. If this shift is applied rigidly to the whole subband, the relation between $\mu$ and $n$ is unchanged and the dark current acquires a factor $e^{-\Sigma/kT}$. With the photon energy in the prefactor held fixed,
\begin{equation}
D^*\propto\frac{x\,e^{\Sigma/2kT}}{\sqrt{e^x-1}},\qquad
\Sigma=\int\frac{d^2k}{(2\pi)^2}\,f(k)\,\frac{e^2}{2\epsilon k}
=\frac{e^2}{4\pi\epsilon}\int_0^\infty f(k)\,dk .
\end{equation}
This is the unscreened exchange energy at the subband bottom in a strictly two-dimensional layer, with $f$ the Fermi occupation and $\epsilon$ the permittivity, here 12.9 times that of vacuum. It is 12.7 meV at $x^*$, nearly twice $kT$, and moves the optimum to $x=3.9$. Static Thomas--Fermi screening, which replaces $1/k$ by $1/(k+q_s)$, reduces the shift to 3.9 meV and the optimum to 2.3. Here $q_s=(2/a_B)(1-e^{-x})$ is the finite-temperature value, with $a_B=4\pi\epsilon\hbar^2/(me^2)\simeq10$ nm; the degenerate value $2/a_B$ would give 3.4 meV and 2.4. These are rough sizes. Exchange weakens with increasing wavevector, and the dark current follows the shift of the chemical potential, not that of the subband bottom; including this to first order brings the two optima down to about 3.0 and 2.1. The finite well width and the correlation energy beyond screened exchange are still missing. The value 1.59 therefore does not apply to a fixed layer design in which the dose alone is varied. It belongs to a family of devices retuned to the same $\Delta$, and there only if exchange shifts the whole subband rigidly. Retuning cancels the shift of the subband bottom, but states at larger wavevector are lowered less, so $\mu$ measured from the bottom still rises faster with dose. To first order this moves the optimum of the retuned family down to about 1.5 with screening and 1.1 without. That the screened optima for unretuned layers lie near 2 does not support the degenerate formula, which contains no exchange.

Set beside real GaAs/AlGaAs detectors of this wavelength, a dose of a few $10^{11}$ cm$^{-2}$, tens of wells and operation near 77 K are ordinary, and a detectivity of roughly $10^{10}$ cm\,Hz$^{1/2}$/W is the right general size. Of the corrections estimated above, the largest are tunnelling and field lowering, which together reduce $D^*$ by a factor of about 2 in the semiclassical estimate, and by less if reflection at the well edge is included, and the dependence of $\Delta$ on dose when layers are not retuned. For a retuned, dark-noise-limited device with weak absorption, a dose-independent lifetime and a sharp-edged parabolic subband whose shape does not change with dose, the design rule is $n=1.594\,mkT/(\pi\hbar^2)$, or $3.8\times10^9$ cm$^{-2}$ per kelvin for the mass used here. Disorder in real wells smears the subband edge: a Gaussian spread of 5 meV (rms) at 77 K would lower the factor 1.594 to about 1.47. The numerical output lists the remaining values for both doses.

\section*{Numbers as computed}
\begin{verbatim}
Temperature: 77 K; kT: 6.635 meV
Effective mass: 0.067 electron masses
Ionisation = photon energy: 140 meV
Wavelength: 8.86 um
Wells: 40; period: 50 nm
Well width: 6 nm
Total length: 2.0 um
Field: 10 kV/cm; bias: 2.0 V
Drift velocity: 1.0e+07 cm/s
Lifetime: 5 ps; gain: 0.250
Absorption cross-section: 1.0e-14 cm2
Thermal sheet density N0: 1.857e+11 cm^-2
Optimum x, Lambert formula: 1.593624
Optimum x, device model: 1.593624
Optimum x, degenerate formula: 2.0000
Zero-temperature Fermi energy: 10.57 meV
Chemical potential: 1.3665 kT
Chemical potential: 9.07 meV
Peak of x/sqrt(exp(x)-1): 0.8047
Curvature of ln D*, formula: -0.2337
Curvature of ln D*, device: -0.2337
Simulated noise factor S/(e g I): 4.001
Optimum: sheet density 2.960e+11 cm^-2
Optimum: barrier density 1.524e+08 cm^-3
Optimum: dark current 2.442e-04 A/cm2
Optimum: absorption 11.84 %
Optimum: responsivity 0.2114 A/W
Optimum: D* 3.380e+10 cm Hz^0.5/W
x = 2: sheet density 3.714e+11 cm^-2
x = 2: barrier density 2.483e+08 cm^-3
x = 2: dark current 3.978e-04 A/cm2
x = 2: absorption 14.86 %
x = 2: responsivity 0.2653 A/W
x = 2: D* 3.323e+10 cm Hz^0.5/W
D* ratio, x=2 to optimum: 0.9832
Dark ratio, x=2 to optimum: 1.629
Optimum x with saturated absorption: 1.450
Background: 300 K, f/2, band 1.2 um
Background/dark current: 0.187
Optimum x with background: 1.809
Johnson/dark noise power: 0.0133
Assisted-tunnelling current factor: 3.27
Optimum x with tunnelling: 1.5936
Field barrier lowering: 3.0 meV
Current factor from lowering: 1.57
Nonparabolicity: 0.7 /eV
Optimum n/N0, nonparabolic: 1.629
Upper/total sheet population: 1.7e-09
Energy drop per period: 50 meV
Relative permittivity: 12.9
Exchange shift, bare: 12.7 meV
Optimum x, bare exchange: 3.93
Exchange shift, screened: 3.9 meV
Optimum x, screened exchange: 2.30
Same doping at 60 K: 98.0 % of best D*
Same doping at 90 K: 99.3 % of best D*
\end{verbatim}
